# When self-heating makes a saturated transistor's static output conductance negative: verification in Python

```python
"""Static output conductance of a self-heated saturated transistor.

Result under test: with T = T0 + R*P and P = V*I, the conductance dI/dV
at fixed gate voltage is (g_iso - a*R*I^2)/(1 + a*R*P). For a > 0 it is
negative exactly when P > s/(a*R), where s = V*g_iso/I.
V: drain voltage, I: drain current, T: channel temperature, T0: ambient,
R: thermal resistance, g_iso: dI/dV at fixed T, a: -(dI/dT)/I at fixed V.
All internal quantities are in SI units. Device inputs are rough typical
values for a body-contacted silicon-on-insulator n-channel transistor.
"""
import numpy as np
from scipy.constants import epsilon_0, hbar, m_e, e
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

T0 = 300.0
WIDTH, LENGTH, T_OX = 10e-6, 2e-6, 10e-9
C_OX = 3.9 * epsilon_0 / T_OX
MU0, K_MU = 0.045, 1.5
VT0, KAPPA, LAM = 0.5, 1e-3, 0.02
R_TH, C_TH = 7000.0, 2e-11
VD = 2.5
# Inputs for effects outside the basic model
V_SAT = 1e5
ION_A, ION_B = 2e8, 1.7e8
T_SI, T_BOX, K_SI, K_OX = 100e-9, 400e-9, 60.0, 1.4
ION_LENGTH = np.sqrt(3 * T_OX * T_SI)
R_SOURCE = 50.0
R_EXPONENT = 0.5


def overdrive(vg, temp):
    return vg - VT0 + KAPPA * (temp - T0)


def drain_current(vg, vd, temp, velocity=False, impact=False):
    mobility = MU0 * (temp / T0) ** (-K_MU)
    vov = overdrive(vg, temp)
    current = 0.5 * mobility * C_OX * WIDTH / LENGTH * vov**2 * (1 + LAM * vd)
    vdsat = vov
    if velocity:
        critical_voltage = 2 * V_SAT * LENGTH / mobility
        current /= 1 + vov / critical_voltage
        vdsat = vov * critical_voltage / (vov + critical_voltage)
    if impact:
        excess = max(vd - vdsat, 1e-3)
        current *= 1 + ION_A / ION_B * excess * np.exp(-ION_B * ION_LENGTH / excess)
    return current


def steady_state(law, vd, exponent=0.0):
    """Self-consistent current and temperature; law takes (vd, temp)."""
    def imbalance(temp):
        return temp - T0 - R_TH * (temp / T0) ** exponent * vd * law(vd, temp)
    temp = brentq(imbalance, T0, T0 + 400, xtol=1e-12, rtol=1e-14)
    return law(vd, temp), temp


def static_slope(law, vd, exponent=0.0, step=1e-3):
    high = steady_state(law, vd + step, exponent)[0]
    low = steady_state(law, vd - step, exponent)[0]
    return (high - low) / (2 * step)


def device_law(vg, velocity=False, impact=False):
    return lambda vd, temp: drain_current(vg, vd, temp, velocity, impact)


def temperature_loss(vg, temp):
    return K_MU / temp - 2 * KAPPA / overdrive(vg, temp)


def numerical_partials(law, vd, temp):
    """Return a and g_iso by central differences of the isothermal law."""
    current = law(vd, temp)
    loss = -(law(vd, temp + 0.01) - law(vd, temp - 0.01)) / (0.02 * current)
    g_iso = (law(vd + 1e-3, temp) - law(vd - 1e-3, temp)) / 2e-3
    return loss, g_iso


s_value = LAM * VD / (1 + LAM * VD)

# Conductance formula against differences of the heated steady state
bias_rows = []
for vg in (1.2, 2.5):
    law = device_law(vg)
    current, temp = steady_state(law, VD)
    assert overdrive(vg, temp) < VD - 1e-2
    loss = temperature_loss(vg, temp)
    loss_num, g_iso_num = numerical_partials(law, VD, temp)
    assert abs(loss / loss_num - 1) < 1e-5
    g_iso = current * LAM / (1 + LAM * VD)
    assert abs(g_iso / g_iso_num - 1) < 1e-7
    power = VD * current
    g_formula = (g_iso - loss * R_TH * current**2) / (1 + loss * R_TH * power)
    g_numeric = static_slope(law, VD)
    assert abs(g_formula - g_numeric) < 1e-5 * g_iso
    assert (g_numeric < 0) == (power > s_value / (loss * R_TH))
    bias_rows.append((vg, current, power, temp, loss, g_iso, g_numeric))
assert bias_rows[0][-1] > 0 > bias_rows[1][-1]

# Gate voltage where the current is insensitive to temperature at ambient
vg_ztc = VT0 + 2 * KAPPA * T0 / K_MU
assert abs(numerical_partials(device_law(vg_ztc), VD, T0)[0]) < 1e-6
# Below it, the current rises with heat and the static slope is positive
law_low = device_law(vg_ztc - 0.1)
temp_low = steady_state(law_low, VD)[1]
assert numerical_partials(law_low, VD, temp_low)[0] < 0
assert static_slope(law_low, VD) > 0

# One sign change over the examined range of gate voltage
slopes = np.array([static_slope(device_law(vg), VD)
                   for vg in np.linspace(0.7, 2.9, 45)])
assert np.count_nonzero(np.diff(np.sign(slopes))) == 1

# Critical points located without the derived condition, then compared with it
variants = [
    ("basic model", False, False, 0.0),
    ("with velocity saturation", True, False, 0.0),
    ("with impact ionization", False, True, 0.0),
    ("with R rising with T", False, False, R_EXPONENT),
    ("with all three", True, True, R_EXPONENT),
]
critical_rows = []
for name, velocity, impact, exponent in variants:
    vg_crit = brentq(lambda vg: static_slope(device_law(vg, velocity, impact),
                                            VD, exponent), 1.2, 2.9, xtol=1e-10)
    law = device_law(vg_crit, velocity, impact)
    current, temp = steady_state(law, VD, exponent)
    assert overdrive(vg_crit, temp) < VD
    loss, g_iso = numerical_partials(law, VD, temp)
    resistance = R_TH * (temp / T0) ** exponent
    differential_r = resistance / (1 - exponent * (temp - T0) / temp)
    predicted_power = VD * g_iso / (current * loss * differential_r)
    assert abs(predicted_power / (VD * current) - 1) < 2e-4
    critical_rows.append((name, vg_crit, current, VD * current, temp))

_, vg_c, current_c, power_c, temp_c = critical_rows[0]
loss_c = temperature_loss(vg_c, temp_c)
assert abs(power_c * loss_c * R_TH / s_value - 1) < 1e-5
power_ambient = s_value / (temperature_loss(vg_c, T0) * R_TH)
power_mobility = T0 * s_value / (R_TH * (K_MU - s_value))
assert power_c > power_mobility

# Mobility-only law: power at the numerical extremum, and its curvature
extrema = []
for exponent_mu, strength in ((1.5, 0.95), (0.7, 1.05)):
    lam_test = 0.1
    prefactor = strength * lam_test * T0 / (exponent_mu * R_TH)

    def mobility_law(vd, temp):
        return prefactor * (1 + lam_test * vd) * (temp / T0) ** (-exponent_mu)

    v_ext = brentq(lambda v: static_slope(mobility_law, v, step=1e-2), 0.5, 4.0)
    i_ext = steady_state(mobility_law, v_ext)[0]
    u = lam_test / (1 + lam_test * v_ext)
    s_ext = u * v_ext
    p_formula = T0 * s_ext / (R_TH * (exponent_mu - s_ext))
    assert abs(v_ext * i_ext / p_formula - 1) < 1e-4
    h = 0.05
    curvature = (steady_state(mobility_law, v_ext + h)[0] - 2 * i_ext
                 + steady_state(mobility_law, v_ext - h)[0]) / h**2
    curvature_formula = -i_ext * u**2 * (1 - 1 / exponent_mu) / (1 + s_ext)
    assert abs(curvature / curvature_formula - 1) < 2e-3
    extrema.append((exponent_mu, v_ext, v_ext * i_ext, curvature))
assert extrema[0][3] < 0 < extrema[1][3]

# Thermal relaxation after a small drain-voltage step
vg, current, power, temp, loss, g_iso, g_static = bias_rows[1]
law = device_law(vg)
dv = 1e-3
tau_effective = R_TH * C_TH / (1 + loss * R_TH * power)
time_scaled = tau_effective / (R_TH * C_TH)
motion = solve_ivp(
    lambda t, y: [R_TH * (VD + dv) * law(VD + dv, T0 + y[0]) - y[0]],
    (0, 12 * time_scaled), [temp - T0], t_eval=[0, time_scaled, 12 * time_scaled],
    rtol=1e-12, atol=1e-11)
assert motion.success
step_conductance = [(law(VD + dv, T0 + y) - current) / dv for y in motion.y[0]]
expected = [g_static + (g_iso - g_static) * np.exp(-n) for n in (0, 1, 12)]
assert np.max(np.abs(np.array(step_conductance) - expected)) < 2e-3 * g_iso

# Mean and peak channel temperature, with only the channel part of the film heated


def film_resistance(cells):
    x = np.linspace(-15e-6, 15e-6, cells + 1)
    dx = x[1] - x[0]
    weight = np.clip((LENGTH / 2 - np.abs(x)) / dx + 0.5, 0, 1)
    band = np.zeros((3, cells + 1))
    band[0, 2:] = band[2, :-2] = -K_SI * T_SI / dx**2
    band[1] = 2 * K_SI * T_SI / dx**2 + K_OX / T_BOX
    band[1, 0] = band[1, -1] = 1
    source = weight / (WIDTH * LENGTH)
    rise = solve_banded((1, 1), band, source)
    return np.sum(weight * rise) / np.sum(weight), np.max(rise)


healing = np.sqrt(K_SI * T_SI * T_BOX / K_OX)
r_film = T_BOX / (K_OX * WIDTH * LENGTH) * (
    1 - healing / LENGTH * (1 - np.exp(-LENGTH / healing)))
r_coarse, _ = film_resistance(1500)
r_fine, r_peak = film_resistance(3000)
assert abs(r_fine / r_film - 1) < 2e-4
assert abs(r_fine / r_coarse - 1) < 1e-3

# Tunnelling through the gate oxide, with the whole gate voltage across it
barrier, mass = 3.1, 0.42 * m_e
wkb = quad(lambda x: 2 * np.sqrt(2 * mass * e * (barrier - vg_c * x / T_OX))
           / hbar * T_OX, 0, T_OX, epsabs=1e-15)[0] / T_OX
log_tunnel = -wkb / np.log(10)
assert log_tunnel < -10

# Output falls with drain voltage at the higher gate voltage
curve = [(v, steady_state(device_law(2.5), v)[0]) for v in (2.2, 2.5, 2.8)]
assert curve[0][1] > curve[1][1] > curve[2][1]

print("INPUTS (rough typical values)")
print(f"width, length: {WIDTH*1e6:.0f}, {LENGTH*1e6:.0f} um; gate oxide: {T_OX*1e9:.0f} nm")
print(f"ambient: {T0:.0f} K; drain voltage: {VD:.1f} V")
print(f"mobility at ambient: {MU0*1e4:.0f} cm2/Vs; exponent k: {K_MU:.1f}")
print(f"threshold at ambient: {VT0:.1f} V; its fall kappa: {KAPPA*1e3:.1f} mV/K")
print(f"lambda: {LAM:.2f} 1/V; gate capacitance: {C_OX*1e3:.3f} mF/m2")
print(f"thermal resistance R: {R_TH:.0f} K/W; heat capacity: {C_TH*1e12:.0f} pJ/K")
print(f"silicon film, buried oxide: {T_SI*1e9:.0f}, {T_BOX*1e9:.0f} nm")
print(f"their heat conductivities: {K_SI:.0f}, {K_OX:.1f} W/(m K)")
print("THERMAL RESISTANCE OF FILM ON OXIDE")
print(f"healing length: {healing*1e6:.3f} um; formula for mean: {r_film:.1f} K/W")
print(f"numerical mean: {r_fine:.1f} K/W; shift on halving mesh: {r_fine-r_coarse:.3f} K/W")
print(f"peak-to-mean temperature rise: {r_peak/r_fine:.3f}")
print("TWO OPERATING POINTS")
print(f"dimensionless slope s: {s_value:.5f}")
for vg, current, power, temp, loss, g_iso, g_static in bias_rows:
    print(f"gate {vg:.1f} V: I {current*1e3:.4f} mA, P {power*1e3:.4f} mW, T {temp:.2f} K")
    print(f"  overdrive {overdrive(vg, temp):.4f} V, a {loss*1e3:.4f} 1e-3/K, a*R*P {loss*R_TH*power:.5f}")
    print(f"  threshold power s/(a*R) {s_value/(loss*R_TH)*1e3:.4f} mW")
    print(f"  g_iso {g_iso*1e6:.3f} uS, static g {g_static*1e6:.3f} uS")
print("current at gate 2.5 V: " + ", ".join(f"{v:.1f} V: {i*1e3:.5f} mA" for v, i in curve))
print(f"gate voltage with a = 0 at ambient: {vg_ztc:.2f} V")
print("SIGN CHANGE OF STATIC CONDUCTANCE")
print(f"gate voltage: {vg_c:.4f} V; current: {current_c*1e3:.4f} mA")
print(f"critical power: {power_c*1e3:.4f} mW = {power_c/WIDTH*1e-3:.4f} mW/um of width")
print(f"temperature: {temp_c:.2f} K; a: {loss_c*1e3:.4f} 1e-3/K")
print(f"overdrive: {overdrive(vg_c, temp_c):.4f} V")
print(f"estimate with a at ambient: {power_ambient*1e3:.4f} mW")
print(f"mobility-only closed formula: {power_mobility*1e3:.4f} mW")
print("THERMAL STEP AT GATE 2.5 V")
print(f"R*C: {R_TH*C_TH*1e9:.1f} ns; effective time: {tau_effective*1e9:.2f} ns")
print("conductance after 0, 1, 12 effective times: "
      + ", ".join(f"{g*1e6:.3f}" for g in step_conductance) + " uS")
print("MOBILITY-ONLY TEST CURVES (lambda 0.1 1/V)")
for k, v, p, curvature in extrema:
    print(f"k {k:.1f}: extremum {v:.4f} V, {p*1e3:.4f} mW, curvature {curvature*1e6:.3f} uA/V2")
print("EFFECTS OUTSIDE THE BASIC MODEL")
print(f"saturation velocity: {V_SAT*100:.1e} cm/s; exponent of R(T): {R_EXPONENT:.1f}")
print(f"ionization A, B: {ION_A/100:.1e} 1/cm, {ION_B*1e-8:.2f} MV/cm; length: {ION_LENGTH*1e9:.1f} nm")
for name, vg, current, power, temp in critical_rows[1:]:
    print(f"{name}: gate {vg:.4f} V, P {power*1e3:.4f} mW, shift {100*(power/power_c-1):+.2f} %")
print(f"source resistance: {R_SOURCE:.0f} ohm; drop: {current_c*R_SOURCE*1e3:.1f} mV, "
      f"{100*current_c*R_SOURCE/overdrive(vg_c, temp_c):.2f} % of overdrive")
print(f"gate-oxide field at sign change of basic model, upper estimate: {vg_c/T_OX*1e-8:.2f} MV/cm")
print(f"oxide barrier {barrier:.1f} eV, mass {mass/m_e:.2f} m_e: log10 tunnelling {log_tunnel:.1f}")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough typical values)
width, length: 10, 2 um; gate oxide: 10 nm
ambient: 300 K; drain voltage: 2.5 V
mobility at ambient: 450 cm2/Vs; exponent k: 1.5
threshold at ambient: 0.5 V; its fall kappa: 1.0 mV/K
lambda: 0.02 1/V; gate capacitance: 3.453 mF/m2
thermal resistance R: 7000 K/W; heat capacity: 20 pJ/K
silicon film, buried oxide: 100, 400 nm
their heat conductivities: 60, 1.4 W/(m K)
THERMAL RESISTANCE OF FILM ON OXIDE
healing length: 1.309 um; formula for mean: 6963.6 K/W
numerical mean: 6963.6 K/W; shift on halving mesh: 0.138 K/W
peak-to-mean temperature rise: 1.096
TWO OPERATING POINTS
dimensionless slope s: 0.04762
gate 1.2 V: I 0.1984 mA, P 0.4960 mW, T 303.47 K
  overdrive 0.7035 V, a 2.0998 1e-3/K, a*R*P 0.00729
  threshold power s/(a*R) 3.2398 mW
  g_iso 3.779 uS, static g 3.177 uS
gate 2.5 V: I 1.4787 mA, P 3.6968 mW, T 325.88 K
  overdrive 2.0259 V, a 3.6157 1e-3/K, a*R*P 0.09357
  threshold power s/(a*R) 1.8814 mW
  g_iso 28.166 uS, static g -24.851 uS
current at gate 2.5 V: 2.2 V: 1.48632 mA, 2.5 V: 1.47871 mA, 2.8 V: 1.47140 mA
gate voltage with a = 0 at ambient: 0.90 V
SIGN CHANGE OF STATIC CONDUCTANCE
gate voltage: 1.9360 V; current: 0.8009 mA
critical power: 2.0022 mW = 0.2002 mW/um of width
temperature: 314.02 K; a: 3.3976 1e-3/K
overdrive: 1.4500 V
estimate with a at ambient: 1.8858 mW
mobility-only closed formula: 1.4052 mW
THERMAL STEP AT GATE 2.5 V
R*C: 140.0 ns; effective time: 128.02 ns
conductance after 0, 1, 12 effective times: 28.166, -5.347, -24.849 uS
MOBILITY-ONLY TEST CURVES (lambda 0.1 1/V)
k 1.5: extremum 1.4777 V, 4.0237 mW, curvature -6.105 uA/V2
k 0.7: extremum 1.0596 V, 6.7956 mW, curvature 20.510 uA/V2
EFFECTS OUTSIDE THE BASIC MODEL
saturation velocity: 1.0e+07 cm/s; exponent of R(T): 0.5
ionization A, B: 2.0e+06 1/cm, 1.70 MV/cm; length: 54.8 nm
with velocity saturation: gate 2.1826 V, P 2.3115 mW, shift +15.45 %
with impact ionization: gate 1.9762 V, P 2.1094 mW, shift +5.35 %
with R rising with T: gate 1.9084 V, P 1.9281 mW, shift -3.70 %
with all three: gate 2.2040 V, P 2.3604 mW, shift +17.89 %
source resistance: 50 ohm; drop: 40.0 mV, 2.76 % of overdrive
gate-oxide field at sign change of basic model, upper estimate: 1.94 MV/cm
oxide barrier 3.1 eV, mass 0.42 m_e: log10 tunnelling -41.7
finished without a failed check
```
